**Central stencils underestimate the kinetic energy of plane waves, so grid energies are not upper bounds**

The program tests the plane-wave eigenvalue K_p(k) of the central stencil of order 2p for −d²/dx² (Rydberg units, grid spacing h) and the inequality K_p(k) < k². It solves the Taylor conditions for the weights in rational arithmetic, compares the resulting eigenvalue with the truncated arcsine-squared series for p = 1 to 6, and asserts the inequality on a range of kh. For the well V = x² it asserts that the total energy lies below the exact value, that the relaxed kinetic energy lies above its limit, and that hat functions with full integrals give an upper bound. For a square well it asserts that single grid offsets give energies on both sides of the exact one, while their weighted average lies below it. For the one-electron ion B⁴⁺ (nuclear charge Z = 5) it asserts the closed form for p = 1 and the size of the Coulomb sampling error. The output shows B⁴⁺ energies above −25 Ry, with an error that grows from 0.0156 Ry at p = 1 to 0.0396 Ry at p = 3, because, with the odd continuation u(−r) = −u(r) used for p ≥ 2, the sampling error remains when the negative kinetic error shrinks.

## Numerical check

```python
# Claim under test: the central finite-difference stencil of order 2p for
# T = -d^2/dx^2 (Rydberg units, lengths in bohr) has the plane-wave eigenvalue
#   K_p(k) = (2/h^2) sum_{m=1..p} [2 sin(kh/2)]^(2m) / (m^2 binom(2m,m)) < k^2,
# so grid energies are not variational upper bounds.
# Symbols: h grid spacing, p stencil half-width, q = k*h, Z nuclear charge,
# C_p leading deficit coefficient: k^2 - K_p ~ C_p h^(2p) k^(2p+2).
# Also tested: the well V = x^2 (total energy from below), its relaxed kinetic
# energy (from above), grid-offset averages, hat functions (true upper bound),
# and the radial Coulomb problem (from above on the grid r = j*h with the odd
# continuation u(-r) = -u(r)).
from math import comb, factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants


def exact_weights(p):
    """Rational second-derivative weights w_0..w_p from Taylor conditions."""
    conditions = sp.Matrix(p, p, lambda r, j: sp.Rational(
        2 * (j + 1) ** (2 * r + 2), factorial(2 * r + 2)))
    target = sp.Matrix([1] + [0] * (p - 1))
    side = list(conditions.LUsolve(target))
    return [-2 * sum(side)] + side


weights = {p: exact_weights(p) for p in range(1, 7)}


def symbol(p, q):
    """h^2 K_p computed directly from the stencil weights."""
    w = [float(v) for v in weights[p]]
    return -(w[0] + 2 * sum(w[j] * np.cos(j * q) for j in range(1, p + 1)))


def series(p, q):
    """h^2 K_p from the truncated arcsine-squared series."""
    return sum(2 * (2 * np.sin(q / 2)) ** (2 * m) / (m**2 * comb(2 * m, m))
               for m in range(1, p + 1))


def deficit_coefficient(p):
    return sp.Rational(2, (p + 1) ** 2 * comb(2 * p + 2, p + 1))


def kinetic_matrix(p, n, h, odd_at_origin=False):
    """Stencil matrix; optionally u(-r) = -u(r), first point at r = h."""
    t = np.zeros(2 * n + p + 1)
    t[:p + 1] = [-float(v) / h**2 for v in weights[p]]
    i = np.arange(1, n + 1)
    matrix = t[np.abs(i[:, None] - i[None, :])]
    if odd_at_origin:
        matrix = matrix - t[i[:, None] + i[None, :]]
    return matrix


# ---- plane-wave eigenvalue of the stencils
q_test = np.linspace(0.8, 3 * pi, 500)
for p in weights:
    assert np.allclose(symbol(p, q_test), series(p, q_test), atol=1e-11)
    assert np.all(symbol(p, q_test) < q_test**2)
    taylor = -2 * sum(weights[p][j] * (-1) ** (p + 1) * j ** (2 * p + 2)
                      for j in range(1, p + 1)) / factorial(2 * p + 2)
    assert sp.simplify(taylor + deficit_coefficient(p)) == 0
assert abs(series(200, 2.0) - 4.0) < 1e-10
print("Stencil eigenvalue divided by k^2 (dimensionless), and C_p")
for p in range(1, 5):
    print(f"p={p}: kh=1: {symbol(p, 1.0):.7f}  kh=pi: "
          f"{symbol(p, pi) / pi**2:.4f}  C_p = {deficit_coefficient(p)}")

# ---- harmonic well V = x^2, exact ground energy 1 Ry, kinetic part 1/2 Ry
h = 0.125
x = h * np.arange(-64, 65)
orbital = pi**-0.25 * np.exp(-x**2 / 2)
print(f"Harmonic well V=x^2 Ry, exact E=1 Ry, h={h} bohr; errors in Ry")
for p in (1, 2, 3):
    T = kinetic_matrix(p, len(x), h)
    energy, vec = eigh(T + np.diag(x**2), subset_by_index=[0, 0])
    v = vec[:, 0]
    d_total = energy[0] - 1
    d_fixed = h * orbital @ T @ orbital - 0.5
    d_relaxed = v @ T @ v - 0.5
    moment = float(sp.factorial2(2 * p + 1)) / 2 ** (p + 1)
    lead = float(deficit_coefficient(p)) * h ** (2 * p) * moment
    assert abs(d_total / -lead - 1) < 0.03
    assert abs(d_fixed / -lead - 1) < 0.03
    if p == 1:
        assert 0 < d_relaxed < 0.01 * abs(d_total)
        fd_three_point = d_total
    else:
        assert abs(d_relaxed / ((p - 1) / 2 * lead) - 1) < 0.03
    print(f"p={p}: total {d_total:.4e}, leading formula {-lead:.4e}")
    print(f"     kinetic: fixed orbital {d_fixed:.4e}, "
          f"relaxed {d_relaxed:.4e}")

# ---- linear hat functions with all integrals done: a genuine Ritz bound
n_nodes = len(x)
stiff, overlap, potential = (np.zeros((n_nodes, n_nodes)) for _ in range(3))
gauss_x, gauss_w = np.polynomial.legendre.leggauss(3)
for e in range(n_nodes - 1):
    for g, gw in zip((gauss_x + 1) / 2, gauss_w * h / 2):
        hats = np.array([1 - g, g])
        slopes = np.array([-1, 1]) / h
        block = slice(e, e + 2)
        stiff[block, block] += gw * np.outer(slopes, slopes)
        overlap[block, block] += gw * np.outer(hats, hats)
        potential[block, block] += gw * (x[e] + g * h)**2 * np.outer(hats, hats)
inner = slice(1, -1)
assert np.allclose(stiff[inner, inner], h * kinetic_matrix(1, n_nodes - 2, h))
d_hat = eigh((stiff + potential)[inner, inner], overlap[inner, inner],
             eigvals_only=True, subset_by_index=[0, 0])[0] - 1
assert d_hat > 0 and abs(d_hat / -fd_three_point - 1) < 0.03
print(f"Hat functions, same h: total error {d_hat:.4e} Ry (upper bound)")

# ---- square well: all grid offsets, weighted with the exact orbital
depth, a, h, p = 4.0, 1.0, 0.3, 2
k_in = brentq(lambda k: k * np.tan(k * a) - sqrt(depth - k * k), 0.1, 1.5)
E_exact = k_in**2 - depth
kappa = sqrt(-E_exact)
amplitude = 1 / sqrt(a + 1 / kappa)


def well_orbital(y):
    outside = np.cos(k_in * a) * np.exp(-kappa * (np.abs(y) - a))
    return amplitude * np.where(np.abs(y) < a, np.cos(k_in * y), outside)


T = kinetic_matrix(p, 61, h)
energies, norms, quotients = [], [], []
for offset in (np.arange(60) + 0.5) * h / 60:
    y = offset + h * np.arange(-30, 31)
    H = T + np.diag(np.where(np.abs(y) < a, -depth, 0.0))
    psi = well_orbital(y)
    energies.append(eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0])
    norms.append(psi @ psi)
    quotients.append(psi @ H @ psi)
E_average = np.dot(energies, norms) / sum(norms)
E_trial = sum(quotients) / sum(norms)
# the same kinetic deficit from the Fourier transform of the exact orbital
dk = 0.01
k = (np.arange(-30000, 30000) + 0.5) * dk
transform = depth * amplitude * a * (np.sinc((k - k_in) * a / pi)
            + np.sinc((k + k_in) * a / pi)) / (k**2 - E_exact)
assert abs(np.sum(transform**2) * dk / (2 * pi) - 1) < 1e-6
deficit = np.sum((k**2 - symbol(p, k * h) / h**2) * transform**2) * dk / (2 * pi)
assert deficit > 0 and abs((E_exact - E_trial) / deficit - 1) < 0.02
assert min(energies) < E_exact < max(energies)
assert E_average <= E_trial < E_exact
print(f"Square well: depth {depth} Ry, half-width {a} bohr, h={h} bohr, p={p}")
print(f"exact ground energy {E_exact:.5f} Ry")
print(f"grid energies over offsets: lowest {min(energies):.5f} Ry, "
      f"highest {max(energies):.5f} Ry")
print(f"weighted offset average {E_average:.5f} Ry")
print(f"exact orbital with stencil {E_trial:.5f} Ry")
print(f"kinetic deficit from momentum integral {deficit:.5f} Ry")

# ---- radial Coulomb problem, one-electron ion B4+
Z, h, n = 5, 0.01, 600
r = h * np.arange(1, n + 1)
V = -2 * Z / r
u = 2 * Z**1.5 * r * np.exp(-Z * r)
unit = Z**4 * h**2
eV = physical_constants["Rydberg constant times hc in eV"][0]
print(f"B4+ radial s state: Z={Z}, h={h} bohr, exact E={-Z**2} Ry, "
      f"Z^4 h^2 = {unit:.4f} Ry")
coulomb_errors = []
for p in (1, 2, 3):
    T = kinetic_matrix(p, n, h, odd_at_origin=True)
    E = eigh(T + np.diag(V), eigvals_only=True, subset_by_index=[0, 0])[0]
    error = E + Z**2
    coulomb_errors.append(error)
    kinetic_error = h * u @ T @ u - Z**2
    assert kinetic_error < 0 < error
    if p == 1:
        closed = 2 * (1 - sqrt(1 + Z**2 * h**2)) / h**2
        assert abs(E - closed) < 1e-7
        assert abs(kinetic_error / unit + 5 / 12) < 0.01
        print(f"closed form for p=1: {closed:.6f} Ry")
    else:
        assert abs(error / unit - 2 / 3) < 0.05
    print(f"p={p}: E={E:.6f} Ry, error {error:.6f} Ry = {error * eV:.4f} eV")
    print(f"     error/(Z^4 h^2) = {error / unit:.4f}; fixed-orbital "
          f"kinetic error {kinetic_error:.6f} Ry")
assert coulomb_errors[0] < coulomb_errors[1] < coulomb_errors[2]
sampling_error = h * np.sum(V * u**2) + 2 * Z**2
assert abs(sampling_error / unit - 2 / 3) < 0.01
print(f"Coulomb sampling error, exact orbital: {sampling_error:.6f} Ry")

print("finished without a failed check")
```

Running it gives:

```
Stencil eigenvalue divided by k^2 (dimensionless), and C_p
p=1: kh=1: 0.9193954  kh=pi: 0.4053  C_p = 1/12
p=2: kh=1: 0.9898360  kh=pi: 0.5404  C_p = 1/90
p=3: kh=1: 0.9984711  kh=pi: 0.6124  C_p = 1/560
p=4: kh=1: 0.9997470  kh=pi: 0.6587  C_p = 1/3150
Harmonic well V=x^2 Ry, exact E=1 Ry, h=0.125 bohr; errors in Ry
p=1: total -9.7752e-04, leading formula -9.7656e-04
     kinetic: fixed orbital -9.7529e-04, relaxed 4.7965e-07
p=2: total -5.0617e-06, leading formula -5.0863e-06
     kinetic: fixed orbital -5.0615e-06, relaxed 2.5187e-06
p=3: total -4.4218e-08, leading formula -4.4703e-08
     kinetic: fixed orbital -4.4218e-08, relaxed 4.3977e-08
Hat functions, same h: total error 9.7629e-04 Ry (upper bound)
Square well: depth 4.0 Ry, half-width 1.0 bohr, h=0.3 bohr, p=2
exact ground energy -2.93937 Ry
grid energies over offsets: lowest -3.01983 Ry, highest -2.81321 Ry
weighted offset average -2.95099 Ry
exact orbital with stencil -2.94088 Ry
kinetic deficit from momentum integral 0.00150 Ry
B4+ radial s state: Z=5, h=0.01 bohr, exact E=-25 Ry, Z^4 h^2 = 0.0625 Ry
closed form for p=1: -24.984395 Ry
p=1: E=-24.984395 Ry, error 0.015605 Ry = 0.2123 eV
     error/(Z^4 h^2) = 0.2497; fixed-orbital kinetic error -0.026026 Ry
p=2: E=-24.960774 Ry, error 0.039226 Ry = 0.5337 eV
     error/(Z^4 h^2) = 0.6276; fixed-orbital kinetic error -0.001993 Ry
p=3: E=-24.960366 Ry, error 0.039634 Ry = 0.5393 eV
     error/(Z^4 h^2) = 0.6341; fixed-orbital kinetic error -0.001495 Ry
Coulomb sampling error, exact orbital: 0.041646 Ry
finished without a failed check
```
